# Breakdown current tolerated by a logic driver

## Problem

A CMOS inverter, the driver, works from a supply $V_{dd}$ = 5 V. Its output node, at voltage $V$, feeds the gate of the next stage. The SiO₂ dielectric of that gate has suffered a hard breakdown, which opens a conducting path from the node to ground. The next stage reads a logic 1 when $V$ exceeds the input-high level $V_h$ = 3.5 V, taken as unchanged by the breakdown.

The devices form a model system with the assumed parameters below; all numerical results belong to this model.

| Assumed parameter | Symbol | Value |
|---|---|---|
| Threshold magnitude of the p-channel transistor | $V_t$ | 0.8 V |
| Hole mobility times oxide capacitance per area | $\mu_p C_{ox}$ | 0.04 mA/V² |
| Channel width over length | $W/L$ | 5 |
| Resistance of the breakdown path | $R$ | 4 kΩ |
| Node capacitance | $C$ | 0.1 pF |

**(a)** Derive the condition on the leakage current under which the driver holds the node above $V_h$.

**(b)** Find the limiting current, resistance and $W/L$. Does the gate still receive a logic 1?

**(c)** Find the steady high level, its margin over $V_h$ and the static power.

**(d)** Find the time for the node to rise from 0 to $V_h$, with and without breakdown.

**(e)** Ageing raises $V_t$ at fixed gain factor. What shift can the damaged circuit tolerate?

## Solution

### Premises and conventions

- The driver input is at 0 V. Its n-channel transistor is off and carries no current.
- The p-channel transistor has source and body at $V_{dd}$, gate at 0 and drain at $V$. Its threshold voltage is $-V_t$, with $V_t>0$.
- Square-law model: gradual channel, constant mobility, drift current, threshold constant along the channel, current constant beyond pinch-off. The gain factor is $K=\mu_p C_{ox}W/L$.
- The levels satisfy $V_t\le V_h<V_{dd}$.
- The driver current $I_p$ counts positive into the node, the leakage $I_L$ positive from node to ground.
- $I_L(V)$ is continuous and non-decreasing, with $I_L(0)=0$, and does not change with time. Part (a) needs no further property. Parts (b) to (e) take $I_L=V/R$.

### (a) Tolerated leakage

**Driver current.** Define the overdrive $a=V_{dd}-V_t$. Let $u(x)$ be the drop of the channel potential below $V_{dd}$ at distance $x$ from the source. The hole charge per area is $C_{ox}(a-u)$, so

$$I_p=W\mu_pC_{ox}\,(a-u)\,\frac{du}{dx}.$$

The current is the same at every $x$. Integrate from the source ($x=0$, $u=0$) to the drain ($x=L$, $u=V_{dd}-V$):

$$I_p=K\left[(V_{dd}-V_t)(V_{dd}-V)-\tfrac12(V_{dd}-V)^2\right]=\frac K2\left[a^2-(V-V_t)^2\right].\tag{1}$$

The hole charge at the drain is $C_{ox}(V-V_t)$ per area. Equation (1), the triode branch, therefore holds for $V_t\le V\le V_{dd}$. For $V<V_t$ the channel is pinched off and

$$I_p=I_{sat}=\tfrac12Ka^2.\tag{2}$$

Thus $I_p$ is constant up to $V_t$, then falls strictly and reaches zero at $V_{dd}$.

**Node balance.** Charge conservation gives

$$C\,\frac{dV}{dt}=F(V),\qquad F(V)=I_p(V)-I_L(V).\tag{3}$$

$F$ is continuous, non-increasing on $[0,V_{dd}]$ and strictly decreasing on $[V_t,V_{dd}]$. At the supply voltage, $F(V_{dd})=-I_L(V_{dd})\le0$. There are two cases.

- $F(V_h)>0$. By the intermediate value theorem and monotonicity, $F$ has a single zero $V_\infty$, and $V_h<V_\infty\le V_{dd}$. Since $F>0$ below it and $F<0$ above it, the node tends to $V_\infty$ from any starting voltage between 0 and $V_{dd}$.
- $F(V_h)\le0$. Then $F<0$ for all $V>V_h$, and no steady state lies above $V_h$.

Because $V_h\ge V_t$, the current $I_p(V_h)$ follows from (1). The driver holds the node above $V_h$ if and only if

$$\boxed{I_L(V_h)<I_{max}=K\left[(V_{dd}-V_t)(V_{dd}-V_h)-\tfrac12(V_{dd}-V_h)^2\right]}\tag{4}$$

The leakage enters through its value at $V_h$. Two paths with different characteristics but equal current at $V_h$ pass or fail together.

### (b) Limiting values

The gain factor is $K$ = 5 × 0.04 mA/V² = 0.200 mA/V². The overdrive is $a$ = 4.20 V, and the allowed drop across the driver is $V_{dd}-V_h$ = 1.50 V. The bracket in (4) is

$$B=(4.20\ \mathrm V)(1.50\ \mathrm V)-\tfrac12(1.50\ \mathrm V)^2=5.175\ \mathrm V^2,$$

so that

$$I_{max}=KB=1.035\ \mathrm{mA}.$$

The path draws $I_L(V_h)=V_h/R$ = 3.5 V / 4 kΩ = 0.875 mA. This is below $I_{max}$: **the gate still receives a logic 1.**

Solving (4) for the resistance at the given driver size,

$$R>R_{min}=\frac{V_h}{I_{max}}=3.38\ \mathrm{k\Omega}.$$

Solving it for the driver size at the given resistance,

$$\frac WL>\frac{V_h}{R\,\mu_pC_{ox}\,B}=4.23.$$

### (c) High level and static power

Put $y=V-V_t$ and $b=1/(KR)$; both are voltages. On the triode branch,

$$F=\frac K2\left[a^2-y^2-2b\,(y+V_t)\right]=\frac K2\,(y_+-y)(y-y_-),\tag{5}$$

with

$$y_\pm=-b\pm s,\qquad s=\sqrt{a^2+b^2-2bV_t}.$$

The product of the roots is $y_+y_-=2bV_t-a^2$. It is negative when $V_t/R<I_{sat}$. This holds here, since $V_t/R$ = 0.200 mA and $I_{sat}$ = 1.76 mA. Then $y_-<0<y_+$, and the root on the triode branch is $y_+$:

$$V_\infty=V_t-b+\sqrt{a^2+b^2-2bV_t}.\tag{6}$$

With $b$ = 1.250 V and $s$ = 4.148 V, the roots are $y_+$ = 2.898 V and $y_-$ = −5.398 V. Hence

$$V_\infty=3.698\ \mathrm V,\qquad V_\infty-V_h=0.198\ \mathrm V.$$

An intact oxide has $b=0$, so $V_\infty=V_{dd}$ and the margin is 1.50 V.

The supply delivers the steady current $V_\infty/R$ = 0.924 mA. The static power in driver and path together is

$$P=V_{dd}\,\frac{V_\infty}{R}=4.62\ \mathrm{mW}.$$

### (d) Rise time

Let the driver input step to 0 at $t=0$, with $V(0)=0$ and $C$ constant. For $R>R_{min}$, equation (3) gives

$$t_r=\int_0^{V_h}\frac{C\,dV}{F(V)}=t_1+t_2.$$

**Saturated stage**, $0\le V\le V_t$:

$$t_1=\int_0^{V_t}\frac{C\,dV}{I_{sat}-V/R}=RC\,\ln\frac{I_{sat}}{I_{sat}-V_t/R}.\tag{7}$$

**Triode stage**, $0\le y\le y_h=V_h-V_t$. Since $y_+-y_-=2s$, partial fractions turn (5) into

$$\frac1F=\frac1{Ks}\left[\frac1{y_+-y}+\frac1{y-y_-}\right],$$

and integration gives

$$t_2=\frac{C}{Ks}\,\ln\frac{y_+\,(y_h-y_-)}{(-y_-)\,(y_+-y_h)}.\tag{8}$$

Units: kΩ·pF = ns and pF·V/mA = ns. With $RC$ = 0.400 ns, $C/(Ks)$ = 0.121 ns and $y_h$ = 2.70 V,

$$t_r=0.048\ \mathrm{ns}+0.373\ \mathrm{ns}=0.421\ \mathrm{ns}.$$

For the intact oxide take $R\to\infty$, so that $s\to a$ and $y_\pm\to\pm a$:

$$t_{r0}=\frac{CV_t}{I_{sat}}+\frac{C}{Ka}\,\ln\frac{a+y_h}{a-y_h}=0.227\ \mathrm{ns}.$$

The breakdown lengthens the rise by a factor of 1.85.

Equations (4) and (6) to (8), applied to the given path and to three further assumed resistances, yield:

| $R$ (kΩ) | $I_L(V_h)$ (mA) | $V_\infty$ (V) | Condition (4) | $t_r$ (ns) |
|---|---|---|---|---|
| 10 | 0.350 | 4.43 | met | 0.266 |
| 4 | 0.875 | 3.70 | met | 0.421 |
| 3.5 | 1 | 3.54 | met | 0.596 |
| 3 | 1.17 | 3.35 | violated | $V_h$ not reached |

As $R$ falls to $R_{min}$, $y_+$ falls to $y_h$ and (8) diverges logarithmically. Condition (4) thus secures the steady logic level; meeting a finite deadline requires a resistance above $R_{min}$ by a finite amount.

### (e) Tolerated threshold shift

Replace $V_t$ by $V_t+\Delta V_t$, keeping $K$, $R$ and $V_h$ fixed. The limit (4) is linear in the threshold. As long as $V_t+\Delta V_t\le V_h$,

$$I_{max}(\Delta V_t)=I_{max}(0)-K\,(V_{dd}-V_h)\,\Delta V_t.$$

The logic level is lost when this falls to $V_h/R$, at

$$\Delta V_t^{*}=\frac{I_{max}(0)-V_h/R}{K\,(V_{dd}-V_h)}.$$

The numerator is the current reserve, 0.160 mA. The denominator is 0.300 mA/V. Hence

$$\Delta V_t^{*}=0.533\ \mathrm V.$$

The shifted threshold magnitude, 1.33 V, lies below $V_h$, so the triode premise still holds. The damaged circuit keeps its steady logic 1 for shifts smaller than 0.533 V.